# Choosing the permittivity between two nodes at a planar dielectric interface

## The setting

A Schrödinger–Poisson calculation for a metal–insulator–semiconductor stack solves Gauss's law on a one-dimensional grid. The nodes \(x_i\) have uniform spacing \(h\). Each node owns a cell bounded by faces halfway to its neighbours, and the solver needs the flux density \(D\) through each face in the form

\[
D=\varepsilon_0\,\varepsilon_{\rm link}\,\frac{\varphi_i-\varphi_{i+1}}{h}. \tag{1}
\]

Here \(\varphi\) is the electrostatic potential, \(D\) is positive towards increasing \(x\), and \(E=-d\varphi/dx\). Layer 1 on the left and layer 2 on the right have relative permittivities \(\varepsilon_1\) and \(\varepsilon_2\). Both are linear, isotropic and uniform. Their planar interface is parallel to the face and lies at \(x_i+\theta h\), with \(0\le\theta\le1\).

The numerical example has rough parameters of a CaF\(_2\) gate insulator on p-type silicon:

- \(\varepsilon_1=7\) (CaF\(_2\)), \(\varepsilon_2=12\) (silicon), insulator thickness \(t=2.2\) nm;
- acceptor density \(N_A=10^{18}\) cm\(^{-3}\), fully depleted to depth \(W=35\) nm;
- inversion density \(N=6.5\times10^{12}\) cm\(^{-2}\), distributed as \(n(x)=\tfrac12Nb^3x^2e^{-bx}\) with \(b=1.5\) nm\(^{-1}\), where \(x\) is the depth below the interface (a width suited to a (111) silicon surface, where the mass normal to the interface is about 0.26 electron masses);
- \(h=0.4\) nm, which puts the interface on a face (\(\theta=\tfrac12\)).

The silicon charge is held fixed; \(N\) and \(W\) are prescribed round values, not a converged equilibrium pair. The gate carries the balancing charge, and \(\varphi=0\) at \(x=W\), where the field vanishes.

## (a) The link permittivity

**Question.** There is no charge between the two nodes. Find \(\varepsilon_{\rm link}\), and examine \(\varepsilon_2\to\infty\).

**Answer.** Apply Gauss's law to a flat box enclosing the interface. With no charge inside, the flux entering equals the flux leaving, so the normal component of \(D\) is the same in both layers. The same argument within each layer makes \(D\) constant between the nodes. The field is not constant:

\[
E_1=\frac{D}{\varepsilon_0\varepsilon_1},\qquad
E_2=\frac{D}{\varepsilon_0\varepsilon_2}.
\]

The potential is continuous, so the total drop is the sum of the drops in the two pieces, of lengths \(\theta h\) and \((1-\theta)h\):

\[
\varphi_i-\varphi_{i+1}=E_1\theta h+E_2(1-\theta)h
=\frac{Dh}{\varepsilon_0}\left[\frac{\theta}{\varepsilon_1}+\frac{1-\theta}{\varepsilon_2}\right].
\]

Equation (1) requires this drop to be \(Dh/(\varepsilon_0\varepsilon_{\rm link})\). Hence \(\varepsilon_{\rm link}=\varepsilon_H\), with

\[
\frac1{\varepsilon_H}=\frac{\theta}{\varepsilon_1}+\frac{1-\theta}{\varepsilon_2},
\qquad
\varepsilon_H=\frac{2\varepsilon_1\varepsilon_2}{\varepsilon_1+\varepsilon_2}
\quad(\theta=\tfrac12). \tag{2}
\]

This is the length-weighted harmonic mean. The layers act as capacitors in series: they share the flux, and their voltages add.

As \(\varepsilon_2\to\infty\), layer 2 becomes an equipotential, and \(\varepsilon_H\to\varepsilon_1/\theta\). The link is then a capacitor of thickness \(\theta h\) filled with material 1, as it should be. For \(0<\theta<1\), an arithmetic mean would diverge and leave no voltage across the part of layer 1 inside the link.

For the example, \(\varepsilon_H=2\times7\times12/19=8.842\).

## (b) An interface that cuts the face

**Question.** "The face straddles the interface" could also mean that the interface is perpendicular to the face and divides its area, with fraction \(w\) in material 1. Take the two node planes as equipotentials and let no flux leave through the sides. Which mean applies now?

**Answer.** Try a potential that falls linearly from one node plane to the other. It has the same field \(E=(\varphi_i-\varphi_{i+1})/h\) in both materials. This field is tangential to the interface, so the tangential field is continuous and the normal flux across the interface is zero on both sides. All conditions are met, and this is the solution. The flux through a face of area \(A\) is

\[
\varepsilon_0\varepsilon_1E\,wA+\varepsilon_0\varepsilon_2E\,(1-w)A
=\varepsilon_0\left[w\varepsilon_1+(1-w)\varepsilon_2\right]EA .
\]

The layers are now in parallel, and the arithmetic mean is correct. The wording of the problem therefore does not settle the mean; the direction of the flux relative to the interface does. In a planar gate stack the flux is normal to the layers, and (2) applies.

The two results can be tested without assuming any mean, by minimising the field energy of a square block in two dimensions with each material keeping its own permittivity. For equal shares of the two materials, the block's effective permittivity is 8.8421 with the layers in series and 9.5000 with them side by side. Tilting the interface by 26.6° from the series arrangement, still with equal shares, gives about 8.93 on a grid of \(40\times40\) square pixels. Neither simple mean describes that case.

## (c) The cost of the wrong mean

**Question.** Suppose \(\varepsilon_A=\theta\varepsilon_1+(1-\theta)\varepsilon_2\) is used in the series geometry of part (a). Find its relative excess over the correct value and the voltage lost at given \(D\). Evaluate both for the example.

**Answer.** Multiply \(\varepsilon_A\) by \(1/\varepsilon_H\):

\[
\frac{\varepsilon_A}{\varepsilon_H}
=\theta^2+(1-\theta)^2+\theta(1-\theta)\left(\frac{\varepsilon_1}{\varepsilon_2}+\frac{\varepsilon_2}{\varepsilon_1}\right).
\]

Since \(\theta^2+(1-\theta)^2=1-2\theta(1-\theta)\),

\[
\frac{\varepsilon_A}{\varepsilon_H}-1
=\theta(1-\theta)\,\frac{\varepsilon_1^2+\varepsilon_2^2-2\varepsilon_1\varepsilon_2}{\varepsilon_1\varepsilon_2}
=\theta(1-\theta)\frac{(\varepsilon_1-\varepsilon_2)^2}{\varepsilon_1\varepsilon_2}\ \ge 0. \tag{3}
\]

The arithmetic link never conducts too little flux. It is correct when the permittivities are equal or when the link lies in one material. Here the excess is \(\tfrac14\times25/84=7.44\%\).

At given \(D\), the voltage missing from the link is the difference of two drops of the form \(Dh/(\varepsilon_0\varepsilon_{\rm link})\):

\[
\delta V=\frac{Dh}{\varepsilon_0}\left(\frac1{\varepsilon_H}-\frac1{\varepsilon_A}\right). \tag{4}
\]

The flux density at the interface equals the gate charge per area. In units of \(e\), this is the depletion density \(N_AW=3.5\times10^{12}\) cm\(^{-2}\) plus the inversion density, or \(10^{13}\) cm\(^{-2}\) in total. Thus \(D=1.602\) µC/cm\(^2\), and

\[
E_1=2.585\ \text{MV/cm},\qquad E_2=1.508\ \text{MV/cm}.
\]

Since \(D/\varepsilon_0=\varepsilon_1E_1=18.10\) MV/cm \(=1.810\) V/nm,

\[
\delta V=1.810\times0.4\times\left(\frac1{8.842}-\frac1{9.5}\right)\text{V}=5.67\ \text{mV}.
\]

This is 1.00% of the 0.569 V across the insulator. It is as if 0.022 nm of CaF\(_2\) had been removed.

## (d) Where the error appears

**Question.** The gate charge is held fixed. Which node potentials does the wrong mean change? Find the gate potential by direct integration and compare it with the grid results.

**Answer.** Gauss's law fixes the flux through each face from the charge alone. Starting from \(\varphi=0\) at \(x=W\), the potentials follow by stepping towards the gate and adding one link drop at a time. Every link up to the first silicon node lies in silicon. The interface link enters at the next step, so the wrong mean leaves the silicon nodes unchanged and lowers every insulator node and the gate by \(\delta V\). This holds at fixed gate charge. In a Poisson step at fixed gate potential, with the same silicon charge, most of the missing voltage would instead appear across the depleted silicon, because \(W/\varepsilon_2\) is much larger than \(t/\varepsilon_1\).

For the reference value, let \(P(x)\) be the positive magnitude of the silicon charge density. The field at depth \(x\) carries the flux of all the charge deeper down, \(D(x)=\int_x^WP(x')\,dx'\). Integrating by parts, with \(D(W)=0\),

\[
\varphi(0)=\frac1{\varepsilon_0\varepsilon_2}\int_0^WD\,dx
=\frac1{\varepsilon_0\varepsilon_2}\int_0^Wx\,P(x)\,dx .
\]

The depletion charge contributes \(eN_AW^2/2\) to the last integral. The inversion charge contributes \(eN\) times its mean depth,

\[
\frac{b^3}{2}\int_0^\infty x^3e^{-bx}dx=\frac{b^3}{2}\,\frac{3!}{b^4}=\frac3b=2.0\ \text{nm},
\]

where the tail beyond \(W\) is negligible because \(bW=52.5\). Therefore

\[
\varphi(0)=\frac{e}{\varepsilon_0\varepsilon_2}\left(\frac{N_AW^2}{2}+\frac{3N}{b}\right)
=0.924+0.196=1.120\ \text{V}.
\]

Adding the insulator drop gives \(\varphi_{\rm gate}=1.1196+0.5687=1.688\) V. This is an electrostatic potential difference; the applied bias also contains a work-function difference.

Errors of the computed gate potential, relative to quadrature of the field, are:

| \(h\) (nm) | harmonic (mV) | arithmetic (mV) |
|---|---|---|
| 0.400 | +0.0190 | −5.650 |
| 0.133 | +0.0032 | −1.886 |
| 0.044 | +0.0004 | −0.630 |

The arithmetic error falls threefold when \(h\) falls threefold, as (4) predicts. The much smaller harmonic error falls faster. It comes from charge between the nodes, which part (a) excluded.

## (e) Charge between the nodes

**Question.** Let \(\theta=\tfrac12\), with uniform charge densities \(\rho_1\) and \(\rho_2\) in the two halves of the link. What does the harmonic link omit? What order of accuracy follows for a smooth charge density in each layer?

**Answer.** Let \(s\) be the distance from the face and \(D_f\) the flux density there. Gauss's law gives \(D=D_f+\rho_1s\) for \(s<0\) and \(D=D_f+\rho_2s\) for \(s>0\). Then

\[
\varphi_i-\varphi_{i+1}
=\frac1{\varepsilon_0\varepsilon_1}\int_{-h/2}^{0}(D_f+\rho_1s)\,ds
+\frac1{\varepsilon_0\varepsilon_2}\int_0^{h/2}(D_f+\rho_2s)\,ds .
\]

The integrals of \(s\) are \(-h^2/8\) and \(+h^2/8\), so

\[
\varphi_i-\varphi_{i+1}=\frac{D_fh}{\varepsilon_0\varepsilon_H}
+\frac{h^2}{8\varepsilon_0}\left(\frac{\rho_2}{\varepsilon_2}-\frac{\rho_1}{\varepsilon_1}\right). \tag{5}
\]

The harmonic link omits the second term. In a link within one material the term cancels for uniform charge. If the density has a slope \(\rho'\) there, the flux gains \(\rho's^2/2\), whose integral over the link is \(\rho'h^3/24\). The number of such links is proportional to \(1/h\), so their sum gives an error of order \(h^2\). With each cell receiving its integrated charge, the complete scheme is thus second order.

For the acceptors, \(\rho_2=-eN_A\) and \(\rho_1=0\). The omitted drop is negative, so the computed gate potential is too high by

\[
\frac{eN_Ah^2}{8\varepsilon_0\varepsilon_2}=0.030\ \text{mV}\quad\text{at }h=0.4\ \text{nm}.
\]

The table shows 0.019 mV. Poisson's equation is linear in the charge, so the remaining −0.011 mV must come from the inversion layer. On the finest grid the acceptor term alone gives 0.0004 mV, in agreement with the table.

The inversion error is small because \(n(x)\) vanishes at the interface. A classical density is largest there. As a simple test profile with this property, take \((N/\lambda)e^{-x/\lambda}\). Write \(\rho_0=-eN/\lambda\) for its value at the interface. To leading order the interface link omits \(h^2\rho_0/(8\varepsilon_0\varepsilon_2)\), and the silicon links together omit

\[
\frac{h^2}{24\varepsilon_0\varepsilon_2}\int_0^\infty\rho'\,dx=-\frac{h^2\rho_0}{24\varepsilon_0\varepsilon_2}.
\]

The sum is \(h^2\rho_0/(12\varepsilon_0\varepsilon_2)\). For \(\lambda=1\) nm the gate potential is then too high by 1.31 mV, plus 0.03 mV from the acceptors; the grid calculation gives 1.334 mV. A real classical layer at these fields would be narrower than 1 nm, and its error larger. The harmonic mean still gives the leading term of (5), but at the same spacing the error is much larger than for the quantum profile. A finer grid near the interface reduces it, as does adding the known leading error term as a correction.

## (f) A charged interface

**Question.** A sheet charge \(\sigma\) per area lies on the interface, with no other charge in the link. Modify the result of part (a).

**Answer.** The flat box now encloses \(\sigma\), so \(D_2=D_1+\sigma\). Adding the drops,

\[
\varphi_i-\varphi_{i+1}=\frac{D_1\theta h}{\varepsilon_0\varepsilon_1}+\frac{(D_1+\sigma)(1-\theta)h}{\varepsilon_0\varepsilon_2}
=\frac{D_1h}{\varepsilon_0\varepsilon_H}+\frac{\sigma(1-\theta)h}{\varepsilon_0\varepsilon_2},
\]

and therefore

\[
D_1=\varepsilon_0\varepsilon_H\frac{\varphi_i-\varphi_{i+1}}h-a\sigma,\qquad
a=\frac{(1-\theta)\,\varepsilon_H}{\varepsilon_2}. \tag{6}
\]

The flux on the other side is \(D_2=D_1+\sigma\), which contains \(+(1-a)\sigma\). Moving these terms to the charge side of the two cell equations keeps the harmonic link and assigns \(a\sigma\) to the left node and \((1-a)\sigma\) to the right node. For \(\theta=\tfrac12\), \(a=\varepsilon_1/(\varepsilon_1+\varepsilon_2)=7/19=0.37\) here, so an equal split would be wrong.

## (g) The potential passed to the Schrödinger equation

**Question.** The band edge is needed at the interface, where there is no node. Find \(\varphi_0\) there for \(\theta=\tfrac12\) without charge in the link. Is there a grid that avoids the averaging?

**Answer.** The flux is equal on both sides, so \(\varepsilon_1(\varphi_i-\varphi_0)/(h/2)=\varepsilon_2(\varphi_0-\varphi_{i+1})/(h/2)\). Solving for \(\varphi_0\),

\[
\varphi_0=\frac{\varepsilon_1\varphi_i+\varepsilon_2\varphi_{i+1}}{\varepsilon_1+\varepsilon_2}. \tag{7}
\]

The neighbouring nodes have 1.17136 V and 1.08950 V. Equation (7) gives 1.1197 V, against 1.1196 V from quadrature. The plain average gives 1.1304 V, which is 10.8 mV too high even though the node potentials are good. The band offset must be added separately, since only the electrostatic potential is continuous.

If a node is placed on the interface, each link lies in one material and no mean is needed. With \(h=0.2\) nm this gives a gate-potential error of 0.0006 mV.

## (h) Significance for a device

**Question.** Estimate the density error at fixed gate bias, and compare \(\delta V\) with the physical simplifications of the model.

**Answer.** At fixed bias the missing voltage must be taken up by extra charge. In a mean-field model where more charge requires more band bending, the silicon takes part of \(\delta V\). The insulator capacitance therefore gives an upper estimate, to first order:

\[
\delta N\lesssim\frac{\varepsilon_0\varepsilon_1}{e\,t}\,\delta V=1.0\times10^{11}\ \text{cm}^{-2},
\]

or 1.5% of the inversion density if all of it goes there. In weak inversion the flux comes mainly from the depletion charge. For the same \(W\), \(\delta V\) drops to \(0.35\times5.67=2.0\) mV. A non-degenerate density varies as the exponential of the surface potential over the thermal voltage, 25.9 mV at 300 K, so its relative error is at most \(e^{2.0/25.9}-1\approx8\%\).

Thin CaF\(_2\) films can be grown epitaxially on silicon, though CaF\(_2\) is not the standard gate insulator. The permittivities are rough bulk values, and 2.2 nm is very thin for using them. The insulator field is about 0.26 of an assumed rough breakdown field of 10 MV/cm. For an assumed barrier of 2.5 eV above the silicon band edge and the free-electron mass, the semiclassical tunnelling probability per attempt is about \(3\times10^{-15}\) for an electron at the band edge. Confinement raises the electron's energy and increases this roughly tenfold, but the probability remains so small that leakage should hardly disturb the electrostatics of an ideal film in a transistor, whose source and drain supply the inversion electrons. In a capacitor without such contacts, thermal generation may be too slow to replace the electrons that tunnel away. Defects would increase the leakage. A real interface is not a mathematical step: a linear change of permittivity over 0.3 nm, centred on the nominal interface, would shift the gate potential by −2.9 mV at fixed charge. Lowering the CaF\(_2\) permittivity by 0.2 would shift it by +17 mV. Mass anisotropy, degeneracy and temperature alter the inversion-layer width; taking \(b=1.2\) nm\(^{-1}\) instead of 1.5 shifts the gate potential by +49 mV, but leaves the gap between the two means at 5.67 mV, because (4) depends on the total charge and not on its depth.

Some of these uncertainties exceed \(\delta V\). The averaging error differs from them in depending on the grid, and equation (2) removes it at no extra cost. The full numerical output follows.

## Values computed for the example and the checks

```
Permittivity CaF2, silicon (rough): 7.0, 12.0
Insulator thickness: 2.2 nm; depletion width: 35.0 nm
Acceptor density: 1.0e+18 cm^-3
Inversion density: 6.50e+12 cm^-2
Depletion density: 3.50e+12 cm^-2
Gate charge / e: 1.00e+13 cm^-2
Gate charge: 1.602 uC/cm2
Fang-Howard b: 1.50 nm^-1; mean depth 3/b: 2.00 nm
Node spacing: 0.40 nm
Harmonic mean permittivity: 8.8421
Arithmetic mean permittivity: 9.5000
Excess of arithmetic link: 7.44 %
2D block, layers in series: 8.8421
2D block, layers side by side: 9.5000
Tilt of third block's interface: 26.6 deg
2D block, tilted interface (40x40 pixels): 8.932
Field in CaF2 at interface: 2.585 MV/cm
Field in silicon at interface: 1.508 MV/cm
Voltage across insulator: 0.5687 V
Gate potential, quadrature: 1.688340 V
h = 0.4000 nm: gate V harmonic 1.688359, arithmetic 1.682690 V
   errors: harmonic 0.01899 mV, arithmetic -5.6499 mV
h = 0.1333 nm: gate V harmonic 1.688343, arithmetic 1.686454 V
   errors: harmonic 0.00321 mV, arithmetic -1.8864 mV
h = 0.0444 nm: gate V harmonic 1.688340, arithmetic 1.687711 V
   errors: harmonic 0.00037 mV, arithmetic -0.6295 mV
Observed order, harmonic: 1.964; arithmetic: 0.999
Voltage lost by arithmetic link, formula: 5.6689 mV
Same as CaF2 thickness: 0.0219 nm
Share of insulator voltage: 1.00 %
Node potentials beside interface: 1.17136, 1.08950 V
Interface potential, quadrature: 1.11964 V
Interface potential, weighted: 1.11966 V
Interface potential, plain average: 1.13043 V
Node on interface, h = 0.2 nm: gate V 1.688341 V
   error, either mean: 0.00063 mV
Rough breakdown field assumed: 10 MV/cm
Insulator field / breakdown field: 0.26
Barrier, tunnel mass (rough): 2.5 eV, 1.0 m_e
WKB transmission through insulator: 2.7e-15
Gate shift, 0.3 nm linear grading: -2.87 mV
Gate shift, CaF2 permittivity lower by 0.2: 16.73 mV
Gate shift, b = 1.2 nm^-1: 49.01 mV
   harmonic-arithmetic gap then: 5.6689 mV
Classical profile decay length: 1.0 nm
   harmonic error with it: 1.334 mV
Density error at fixed bias, at most: 9.97e+10 cm^-2
Thermal voltage at 300 K: 25.85 mV
```
